\section*{Electron counting on the GaAs(001) beta2(2x4) surface}

\section{Problem}

The $\beta2(2\times4)$ cell of the As-rich GaAs(001) surface is built as follows. Let $x$ be the direction of the short period and $y$ that of the long one, both measured in units of the $(1\times1)$ surface period. A complete layer has eight atoms per cell, in four rows of two atoms along $x$.

\begin{itemize}
\item Layer 1 (As): the rows $y=0$ and $y=1$ are present, the other two are missing. The two atoms of each row form a dimer along $x$.
\item Layer 2 (Ga): the rows $y=\tfrac12,\tfrac32,\tfrac72$ are present, and the row $y=\tfrac52$ is missing.
\item Layer 3 (As): complete. The two atoms exposed by the missing Ga row form a dimer along $x$.
\item All deeper layers are complete and bonded as in the bulk.
\end{itemize}

Each atom carries four $sp^3$ hybrids. A hybrid without a partner is a dangling hybrid. The surface is neutral and undoped, and each level holds two electrons of opposite spin.

\begin{enumerate}
\item[(a)] Find the numbers $G$ of Ga dangling hybrids, $A$ of As dangling hybrids and $D$ of As--As dimer bonds per cell.
\item[(b)] Fill every bond and every As dangling hybrid with two electrons. How many electrons $S$ are left over, or missing if $S<0$?
\item[(c)] Check $S$ by counting all valence electrons of a slab of six layers.
\item[(d)] A count does not say which levels are lowest. State a condition on the energies under which the electrons really occupy the As dangling hybrids and leave the Ga ones empty, and examine what happens when hybrids on the same atom mix.
\end{enumerate}

\section{Hints}

\textbf{For (a).} In this orientation an As atom has its two upward hybrids in the $xz$ plane and its two downward hybrids in the $yz$ plane. For Ga the two planes are exchanged. Count the upward hybrids of a layer and subtract those that find a partner.

\textbf{For (b).} Share the valence electrons of each atom equally among its four hybrids. A bulk As--Ga bond then balances by itself, so that only dangling hybrids and dimers need attention.

\textbf{For (c).} The lower face of the slab must not add a surplus of its own. Close each broken Ga hybrid there with a pseudo-hydrogen atom whose charge completes a two-electron bond.

\textbf{For (d).} Begin with hybrids that couple only along bonds, and list the levels. Then treat the coupling within each atom as a perturbation, and bound the displacement of the ordered levels by its extreme eigenvalues.

\section{Solution}

\subsection{(a) The dangling hybrids}

A top As atom in row $y$ bonds downward to Ga atoms in rows $y\pm\tfrac12$. The four top As atoms therefore use $4\times2=8$ upward Ga hybrids. The six Ga atoms of layer 2 offer $6\times2=12$, so
\begin{equation}
G=12-8=4 .
\end{equation}
They can be located. The Ga row $y=\tfrac12$ lies between the two As rows and is fully bonded. Each atom in the rows $\tfrac32$ and $\tfrac72$ has one As neighbour above it and one dangling hybrid; for the row $\tfrac72$ that neighbour is the periodic image of the As row $y=0$.

Each of the four top As atoms has two upward hybrids. One enters the dimer bond and one dangles, which gives four dangling hybrids and two dimers. In layer 3, an As atom bonds upward along $x$, to Ga atoms of the same row. Removing the Ga row $y=\tfrac52$ thus takes both upward bonds from the two As atoms in that row and none from the others. These two atoms form the third dimer and keep one dangling hybrid each. Hence
\begin{equation}
D=2+1=3,\qquad A=4+2=6=2D .
\end{equation}

\subsection{(b) The local balance}

Gallium has three valence electrons and arsenic five. Each Ga hybrid brings $3/4$ electron and each As hybrid $5/4$. This division is bookkeeping, not a statement about the charge density; any other division of each atom's electrons among its hybrids would give the same sum, provided that all bonds of the slab are included. The equal division is convenient because an As--Ga bond then receives
\begin{equation}
\tfrac54+\tfrac34=2
\end{equation}
electrons, as many as it needs. The other objects contribute to the surplus as follows:
\begin{align}
\text{empty Ga dangling hybrid:}&\quad \tfrac34-0=+\tfrac34,\\
\text{As--As dimer bond:}&\quad 2\cdot\tfrac54-2=+\tfrac12,\\
\text{filled As dangling hybrid:}&\quad \tfrac54-2=-\tfrac34 .
\end{align}
Adding them gives
\begin{equation}
S=\tfrac34G+\tfrac12D-\tfrac34A .
\label{eq:S}
\end{equation}
For the present cell,
\begin{equation}
S=\tfrac34\cdot4+\tfrac12\cdot3-\tfrac34\cdot6=3.0+1.5-4.5=0 .
\end{equation}
The Ga dangling hybrids release 3.0 electrons, the dimers release 1.5, and the As dangling hybrids take up all 4.5.

When every As dangling hybrid belongs to a dimer atom, $A=2D$, and equation~(\ref{eq:S}) becomes
\begin{equation}
S=\tfrac34G+\tfrac12D-\tfrac32D=\tfrac34G-D .
\label{eq:Sdimer}
\end{equation}
A dimer together with its two lone pairs costs one electron, and a Ga dangling hybrid pays three quarters of one. Four Ga hybrids pay for three dimers.

\subsection{(c) The whole slab}

The six layers contain $4+8+8=20$ As atoms and $6+8+8=22$ Ga atoms. The lowest layer consists of eight Ga atoms with two broken downward hybrids each. Each such hybrid brings $3/4$ electron, so the pseudo-hydrogen that closes it must bring $5/4$. There are 16 of them. The number of valence electrons is
\begin{equation}
N=20\cdot5+22\cdot3+16\cdot\tfrac54=100+66+20=186 .
\end{equation}
The As--Ga bonds between successive layers number $8+12+16+16+16=68$. With three dimer bonds and 16 bonds to pseudo-hydrogen there are $68+3+16=87$ two-centre bonds. Adding the six As dangling hybrids gives $87+6=93$ levels to fill, and
\begin{equation}
S=186-2\cdot93=0 .
\end{equation}
The thickness does not matter. An additional complete pair of layers brings $8\cdot5+8\cdot3=64$ electrons and $16\cdot4/2=32$ bonds, which hold 64.

\subsection{(d) From the count to the occupation}

\paragraph{Decoupled hybrids.}
Let an As hybrid have the energy $-d$ and a Ga hybrid $+d$, with $d>0$, and let the two hybrids of a bond be coupled by $-V_2$, with $V_2>0$. The pseudo-hydrogen level is also set to $-d$. For an As--Ga bond the levels follow from
\begin{equation}
\begin{vmatrix}-d-\varepsilon&-V_2\\-V_2&d-\varepsilon\end{vmatrix}
=\varepsilon^2-d^2-V_2^2=0
\quad\Rightarrow\quad
\varepsilon=\pm E,\quad E=\sqrt{d^2+V_2^2}.
\end{equation}
Two As hybrids in a dimer have equal energies, so their levels are $-d\mp V_2$. The dangling hybrids stay at $-d$ (As) and $+d$ (Ga).

All bonding levels and the As dangling levels lie at or below $-d$. These are the 93 levels counted above. The Ga dangling levels and the As--Ga antibonding levels lie at or above $+d$. The dimer antibonding level $-d+V_2$ does so as well if
\begin{equation}
V_2\ge 2d .
\end{equation}
Under this condition the 186 electrons fill the lower group and stop at a gap of $2d$. Each As dangling hybrid then holds two electrons and each Ga dangling hybrid none. The condition fixes the size of the gap, not the occupation: for $0<V_2<2d$ the dimer antibonding level still lies above $-d$, the same 93 levels are filled, and the gap is $V_2$. The needed physical input is the order of the levels: the As dangling level must lie below the Ga one. The count does not supply it.

Relaxation can strengthen this order. An $sp^3$ hybrid has the energy $(\varepsilon_s+3\varepsilon_p)/4$, with $\varepsilon_s<\varepsilon_p$ the atomic levels. If a threefold-bonded Ga atom becomes planar, its bonds use $sp^2$ hybrids, and the dangling orbital is a pure $p$ orbital at the higher energy $\varepsilon_p$. If an As atom moves towards bond angles of $90^\circ$, its bonds use $p$ orbitals, and its dangling orbital approaches the lower energy $\varepsilon_s$.

\paragraph{Mixing on the atoms.}
Two $sp^3$ hybrids on one atom point along unit vectors with scalar product $-1/3$. Each has weight $1/4$ in $s$ and $3/4$ in $p$, so their coupling is
\begin{equation}
\tfrac14\varepsilon_s+\tfrac34\left(-\tfrac13\right)\varepsilon_p
=-\tfrac14(\varepsilon_p-\varepsilon_s)\equiv-V_1 .
\end{equation}
For simplicity $V_1$ is taken equal on As and Ga. On each atom the perturbation is the matrix $-V_1(J-I)$, where $J$ is the $4\times4$ matrix of ones and $I$ the unit matrix. Since $J$ has eigenvalues $4,0,0,0$, the perturbation has eigenvalues $-3V_1$ (once) and $+V_1$ (three times). On the pseudo-hydrogen atoms it is zero.

When a Hermitian matrix is added to another, the $n$th level in ascending order moves by no less than the lowest eigenvalue of the added matrix and by no more than the highest (Weyl's inequality). For $V_2\ge2d$, at every wave vector, therefore,
\begin{equation}
\varepsilon_{93}\le-d+V_1,\qquad
\varepsilon_{94}\ge d-3V_1 ,
\end{equation}
and the gap obeys
\begin{equation}
\varepsilon_{\rm gap}\ge(d-3V_1)-(-d+V_1)=2d-4V_1 .
\end{equation}
For $V_2\ge2d$ and $V_1<d/2$ the gap cannot close, and the filled levels are connected continuously to the bonds and As lone pairs of the decoupled problem. For larger $V_1$ the bound is silent, and the gap has to be computed. GaAs itself belongs to this second case: separations $\varepsilon_p-\varepsilon_s$ of roughly 6~eV on Ga and 10~eV on As give $V_1\approx1.5$ and $2.5$~eV, while $d$ is only about 2~eV. The bound shows how the count and the occupation are connected in the model; it does not prove the occupation for the real surface.

\paragraph{Numbers.}
Take the round parameters $d=2$~eV, $V_2=4$~eV and $V_1=0.8$~eV; they are chosen to satisfy the conditions of the bound and are not fitted to GaAs. Here $V_2=2d$, so the dimer antibonding level coincides with the Ga dangling level before mixing. The bound is
\begin{equation}
2\cdot2-4\cdot0.8=0.8\ \text{eV}.
\end{equation}
Diagonalization of the six-layer slab on a $4\times4$ mesh of wave vectors, filled with 186 electrons per cell, puts the highest filled level at $-1.68$~eV and the lowest empty one at $1.39$~eV (see the numerical output). The gap on this mesh is 3.07~eV. The bound guarantees the existence of a gap; it is a poor estimate of its size.

An As dangling hybrid now holds 1.95 electrons and a Ga dangling hybrid 0.03. The departures from 2 and 0 do not signal partly filled bands, since the Fermi level lies in a gap. They arise because a filled state is no longer confined to a single hybrid or bond. To leading order in $V_1$ their size can be found by hand. Mixing among filled states changes no population, so a filled As hybrid loses charge through its coupling to empty states. It has three neighbouring hybrids on its atom: two in As--Ga bonds and one in a dimer.

In the antibonding state of an As--Ga bond, let $w$ be the weight on As. Its energy obeys $\partial E/\partial d=-w+(1-w)=1-2w$, because $d$ enters with opposite signs on the two atoms. Since $\partial E/\partial d=d/E$,
\begin{equation}
w=\tfrac12\left(1-\frac dE\right)
=\tfrac12\left(1-\frac{2}{4.47}\right)\approx0.276 .
\end{equation}
The energy separating this state from the As dangling level is $E+d$. For the dimer antibonding state the weight on one atom is $1/2$ and the separation is $V_2$. With a factor 2 for spin, the charge lost is
\begin{align}
\delta n_{\rm As}
&\approx2V_1^2\left[\frac{2w}{(E+d)^2}+\frac{1/2}{V_2^2}\right]\notag\\
&=1.28\left[\frac{0.553}{41.9}+\frac{0.5}{16}\right]\approx0.06 .
\end{align}
This gives 1.94 electrons, against 1.95 from diagonalization. A Ga dangling hybrid has three neighbouring hybrids in As--Ga bonds. The filled bonding states have weight $w$ on Ga and lie $E+d$ below the Ga level, so the charge gained is
\begin{equation}
\delta n_{\rm Ga}\approx2V_1^2\,\frac{3w}{(E+d)^2}
=1.28\cdot\frac{0.829}{41.9}\approx0.025 ,
\end{equation}
against 0.033. The remaining differences are of higher order in $V_1$. Thus ``filled'' and ``empty'' describe the dangling bands; the populations of the hybrids take the values 2 and 0 in the decoupled limit.

\section{Variation 1: how many dimers fit on an intact Ga layer?}

\textbf{Question.} Consider a $(2\times M)$ cell whose Ga layer is complete and which carries $D$ top As dimers. There are no other dimers or dangling hybrids below. Which $D$ gives $S=0$?

\textbf{Solution.} The $2M$ Ga atoms have $4M$ upward hybrids. Each dimer has two As atoms with two downward bonds each and uses four of them, so $G=4M-4D$. Equation~(\ref{eq:Sdimer}) gives
\begin{equation}
S=\tfrac34(4M-4D)-D=3M-4D,
\qquad S=0\ \Rightarrow\ D=\tfrac34M .
\end{equation}
The smallest cell in this family with an integer solution has $M=4$ and $D=3$. This is the $\beta(2\times4)$ structure, with three top dimers and one missing. It has the same $A=6$ and $G=4$ as $\beta2$, and in the model its gap is 3.06~eV. The difference of about 0.01~eV from $\beta2$ is no measure of their relative stability. Electron counting admits both structures; choosing between them requires total energies.

With the fourth dimer in place, $D=4$ and $S=12-16=-4$. The eight As dangling hybrids would need 16 electrons, and 12 are available, or 1.5 per hybrid. The computed mean is 1.49. In this arrangement the surface repeats with a $(2\times1)$ cell, which lacks one electron out of an even number. An odd number of electrons per cell cannot fill an integer number of spin-degenerate bands, so the surface is metallic in this independent-electron description. The computed gap is 0.00~eV. The eight hybrids are equivalent by symmetry, yet their printed populations run from 1.47 to 1.52. This spread is an artefact of the filling, which cuts through a set of degenerate levels on the mesh.

\section{Variation 2: the reversed level order}

\textbf{Question.} Keep the $\beta2$ geometry and the electron number, but put the As hybrids at $+2$~eV and the Ga hybrids at $-2$~eV. The pseudo-hydrogen level follows the As level. What becomes of the dangling hybrids?

\textbf{Solution.} Nothing in equation~(\ref{eq:S}) depends on energies, so $S=0$ as before. Without mixing on the atoms, the lowest levels are the $68+16=84$ bonds between unlike atoms at $-4.47$~eV. Next come the three dimer bonds at $2-4=-2$~eV and the four Ga dangling hybrids, also at $-2$~eV. These make $84+3+4=91$ levels. Of the 93 electron pairs, two remain for the six As dangling hybrids, which therefore hold on average
\begin{equation}
\frac{2\cdot2}{6}\approx0.67
\end{equation}
electrons each. With $V_1=0.8$~eV the computed means are 0.56 for As and 1.97 for Ga: the Ga hybrids are filled and the As hybrids are mostly empty. The filling ends within the group of As dangling levels. The 0.05~eV separation found there keeps its value on denser meshes. It is a small splitting between the two filled and the four empty As dangling bands, not a gap between As and Ga dangling levels.

The condition $S=0$ thus says that the electrons suffice for a filled set of As lone pairs. That they go there follows, as long as the mixing on the atoms is weak, from the lower energy of the As dangling level.

\section*{Table of computed values}
\begin{verbatim}
beta2(2x4), counts per cell
  layer 1: 4 As atoms
  layer 2: 6 Ga atoms
  layer 3: 8 As atoms
  layer 4: 8 Ga atoms
  As dimers D: 3
  As dangling hybrids A: 6
  Ga dangling hybrids G: 4
  released by Ga hybrids: 3.00 e
  released by dimers: 1.50 e
  needed by As hybrids: 4.50 e
Six-layer beta2 slab, whole-cell count
  As atoms: 20, Ga atoms: 22
  pseudo-hydrogens: 16
  valence electrons: 186.00
  As-Ga bonds: 68
  all two-centre bonds: 87
  states to fill: 93
Surplus S (electrons per cell)
  beta2: D=3, A=6, G=4, S=+0.00
  beta: D=3, A=6, G=4, S=+0.00
  4 dimers: D=4, A=8, G=0, S=-4.00
Model: d=2.0 eV, V2=4.0 eV, V1=0.8 eV, mesh 4x4
  gap at V1=0: 4.000 eV
  lower bound on gap: 0.800 eV
  beta2 highest filled level: -1.676 eV
  beta2 lowest empty level: 1.392 eV
Gap at neutral filling and electrons per dangling hybrid
  beta2: gap 3.068 eV
    As: mean 1.950, min 1.949, max 1.951
    Ga: mean 0.033, min 0.033, max 0.033
  beta: gap 3.056 eV
    As: mean 1.950, min 1.949, max 1.951
    Ga: mean 0.033, min 0.033, max 0.033
  4 dimers: gap 0.000 eV
    As: mean 1.494, min 1.466, max 1.523
  beta2 reversed: gap 0.045 eV
    As: mean 0.560, min 0.432, max 0.815
    Ga: mean 1.974, min 1.974, max 1.974
\end{verbatim}
